# Gundlach oscillations of a biased barrier: Airy peaks and WKB quantization: test program

```python
# Result under test: Gundlach peaks of a biased barrier with an abrupt anode.
# R = T/T_ramp, where T_ramp has the same cathode and ramp but no anode reflection.
# A fast anode gives peaks at integral(k dx) = (n-1/4) pi (nodes);
# the slow anode used here gives peaks near (j-3/4) pi (antinodes) for j = 2, 3,
# plus a weak local maximum (R about 0.92) near the velocity match.
# Other slow anodes need not have an extremum at the velocity match.
# Energies in eV, lengths in nm, voltages in V, masses in free-electron masses.
# V: film voltage; PHI: barrier; D: thickness; M: oxide mass; E: normal energy
# from the cathode Fermi level; s: scaled kinetic energy at the anode;
# q: scaled anode velocity; an electrode is (mass, band depth below Fermi level).
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, ai_zeros

HB2 = c.hbar**2 / (2 * c.m_e) / c.e * 1e18
PHI, D, M = 2.0, 6.0, 0.3
CATHODE = (1.0, 10.0)
FAST = (1.0, 10.0)
SLOW = (3.0, 2.0)
KT = c.k * 300.0 / c.e


def scaled(V, E=0.0, anode=FAST):
    field = V / D
    ell = (HB2 / (M * field))**(1 / 3)
    s = (V - PHI + E) / (field * ell)
    k_anode = np.sqrt(anode[0] * (V + E + anode[1]) / HB2)
    return ell, s, ell * M * k_anode / anode[0]


def transmission(V, E=0.0, anode=FAST, ramp=False):
    ell, s, q = scaled(V, E, anode)
    z0 = (PHI - E) / (V / D * ell)
    if ramp:
        a, b, flux = 1j, 1.0, 1 / (np.pi * ell)
    else:
        ai, aip, bi, bip = airy(-s)
        a = np.pi * (bip + 1j * q * bi)
        b = -np.pi * (aip + 1j * q * ai)
        flux = q / ell
    ai, aip, bi, bip = airy(z0)
    psi = a * ai + b * bi
    slope = -(a * aip + b * bip) / ell
    k = np.sqrt(CATHODE[0] * (CATHODE[1] + E) / HB2)
    incoming = 0.5 * (psi + slope * CATHODE[0] / (M * 1j * k))
    return (flux / M) / (np.abs(incoming)**2 * k / CATHODE[0])


def ratio(V, E=0.0, anode=FAST):
    return transmission(V, E, anode) / transmission(V, E, anode, True)


def direct_transmission(V, anode=FAST, width=0.0):
    # Integrate psi and psi'/mass from anode to cathode, without Airy functions.
    k_a = np.sqrt(anode[0] * (V + anode[1]) / HB2)

    def rhs(x, y):
        f = 1 / (1 + np.exp(-(x - D) / width)) if width > 0 else 0.0
        mass = (1 - f) * M + f * anode[0]
        pot = (1 - f) * (PHI - V * x / D) + f * (-V - anode[1])
        return [mass * y[1], pot / HB2 * y[0]]

    sol = solve_ivp(rhs, (D + 12 * width, 0.0),
                    np.array([1.0 + 0j, 1j * k_a / anode[0]]),
                    method='DOP853', rtol=1e-9, atol=1e-11)
    assert sol.success
    psi, u = sol.y[:, -1]
    k = np.sqrt(CATHODE[0] * CATHODE[1] / HB2)
    incoming = 0.5 * (psi + u * CATHODE[0] / (1j * k))
    return (k_a / anode[0]) / (np.abs(incoming)**2 * k / CATHODE[0])


def find_peaks(func, low, high, step=0.01):
    grid = np.arange(low, high, step)
    y = func(grid)
    found = []
    for i in range(1, len(grid) - 1):
        if y[i] > y[i - 1] and y[i] > y[i + 1]:
            best = minimize_scalar(lambda v: -np.log(func(v)),
                                   bounds=(grid[i - 1], grid[i + 1]),
                                   method='bounded', options={'xatol': 1e-9})
            found.append(float(best.x))
    return np.array(found)


def zeta(V):
    return 2 / 3 * scaled(V)[1]**1.5


def voltage_for_phase(phase):
    return brentq(lambda v: zeta(v) - phase, PHI + 1e-8, 7.0)


def voltage_for_s(target):
    return brentq(lambda v: scaled(v)[1] - target, PHI + 1e-8, 7.0)


def ds_dv(V):
    return scaled(V)[1] * (1 / (V - PHI) - 2 / (3 * V))


# Airy transmission against direct integration, for both anodes.
worst_direct = 0.0
for anode in (FAST, SLOW):
    for V in (2.3, 3.1, 4.2):
        err = abs(direct_transmission(V, anode) / transmission(V, 0.0, anode) - 1)
        worst_direct = max(worst_direct, err)
assert worst_direct < 1e-5

# Opaque-barrier formula against the full transmission ratio.
volts = np.linspace(2.1, 4.5, 100)
worst_opaque = 0.0
for anode in (FAST, SLOW):
    _, s, q = scaled(volts, 0.0, anode)
    ai, aip, _, _ = airy(-s)
    opaque = q / (np.pi * (aip**2 + q**2 * ai**2))
    worst_opaque = max(worst_opaque,
                       np.max(abs(opaque / ratio(volts, 0.0, anode) - 1)))
assert worst_opaque < 1e-4

# Fast anode: numerical peaks, Airy zeros and WKB nodes.
peaks = find_peaks(ratio, 2.05, 4.5)
assert len(peaks) == 3
zeros, prime_zeros, _, _ = ai_zeros(4)
airy_v = np.array([voltage_for_s(-z) for z in zeros[:3]])
wkb_phase = (np.arange(1, 4) - 0.25) * np.pi
wkb_v = np.array([voltage_for_phase(p) for p in wkb_phase])
naive_v = np.array([voltage_for_phase(n * np.pi) for n in range(1, 4)])
assert np.all(abs(peaks - wkb_v) < 0.02)
assert np.all(abs(peaks - naive_v) > 5 * abs(peaks - wkb_v))

_, s_zero, q_zero = scaled(airy_v)
dlnq = -1 / (3 * airy_v) + 1 / (2 * (airy_v + FAST[1]))
shift = dlnq / (2 * (q_zero**2 - s_zero) * ds_dv(airy_v)**2)
assert np.all(abs((peaks - airy_v) / shift - 1) < 0.1)
wkb_slope = np.sqrt(scaled(wkb_v)[1]) * ds_dv(wkb_v)
wkb_error = 5 / (72 * wkb_phase * wkb_slope)
# The leading asymptotic term leaves a higher-order error, largest at n=1.
assert np.all(abs((airy_v - wkb_v) / wkb_error - 1) < 0.15)

_, s_peak, q_peak = scaled(peaks)
speed_ratio = np.sqrt(FAST[1] + peaks) * np.sqrt(M / FAST[0])
speed_ratio = speed_ratio / np.sqrt(peaks - PHI)
heights = ratio(peaks)
assert np.all(speed_ratio > 1)
assert np.all(abs(heights / speed_ratio - 1) < 0.03)

# Slow anode: one velocity-match peak, then antinodes.
slow_peaks = find_peaks(lambda v: ratio(v, 0.0, SLOW), 2.05, 4.5)
assert len(slow_peaks) == 3
match_v = (SLOW[0] * PHI + M * SLOW[1]) / (SLOW[0] - M)
anti_v = np.array([voltage_for_phase((j - 0.75) * np.pi) for j in (2, 3)])
slow_speed = np.sqrt(M * (slow_peaks + SLOW[1]) / (SLOW[0] * (slow_peaks - PHI)))
assert abs(slow_peaks[0] - match_v) < 0.01
assert np.all(abs(slow_peaks[1:] - anti_v) < 0.02)
assert np.all(slow_speed[1:] < 1)

# Phase average of the WKB interference factor.
for r in (0.6, 1.7):
    mean = quad(lambda t: r / (np.cos(t)**2 + r**2 * np.sin(t)**2), 0, np.pi)[0] / np.pi
    assert abs(mean - 1) < 1e-8

# A gradual anode must remove much of the interference.
scan = np.linspace(peaks[1], peaks[2], 15)
graded = np.array([direct_transmission(v, FAST, 0.2) for v in scan])
graded = graded / transmission(scan, ramp=True)
abrupt_contrast = np.max(ratio(scan)) / np.min(ratio(scan))
graded_contrast = np.max(graded) / np.min(graded)
assert graded_contrast - 1 < 0.5 * (abrupt_contrast - 1)

# Does the unnormalized transmission itself have maxima?
raw_grid = np.arange(2.05, 4.5, 0.002)
raw_log = np.log(transmission(raw_grid))
raw_slope = np.diff(raw_log) / np.diff(raw_grid)
raw_maxima = int(np.sum((raw_slope[:-1] > 0) & (raw_slope[1:] < 0)))

# Current at 300 K; the common supply prefactor cancels in the ratio.
energy = np.linspace(-1.2, 0.7, 951)
supply = np.logaddexp(0, -energy / KT)


def current_ratio(V):
    v = np.asarray(V)[..., None]
    top = np.sum(transmission(v, energy) * supply, axis=-1)
    bottom = np.sum(transmission(v, energy, ramp=True) * supply, axis=-1)
    return top / bottom


current_peaks = find_peaks(current_ratio, 2.05, 4.9)
assert len(current_peaks) == 3
assert np.all(current_peaks > peaks)
mean_energy = []
for V in current_peaks:
    weight = transmission(V, energy, ramp=True) * supply
    mean_energy.append(np.sum(weight * energy) / np.sum(weight))
assert np.all(np.array(mean_energy) < 0)

# Numerical phase integral, also used to shift the WKB condition by omitted effects.
# For image forces this does not estimate the shift of the actual peak: in the wave
# equation the peak moves much less, by about -0.02 to -0.08 V depending on the
# image model and its cutoff.
OPTICAL_K, GAP = 4.0, 5.7
IMAGE = c.e / (16 * np.pi * c.epsilon_0 * OPTICAL_K) * 1e9
nodes, weights = np.polynomial.legendre.leggauss(400)
angle = (nodes + 1) * np.pi / 4


def phase_integral(V, thickness=D, image=False, gap=None):
    def kinetic(x):
        value = V * x / thickness - PHI
        if image:
            value = value + IMAGE / x + IMAGE / (thickness - x)
        return value

    grid = np.linspace(0.02, thickness - 0.02, 600)
    inside = grid[np.argmin(kinetic(grid))]
    turn = brentq(kinetic, inside, thickness - 1e-6)
    length = thickness - turn
    x = turn + length * np.sin(angle)**2
    kin = np.clip(kinetic(x), 0, V + FAST[1])
    if gap is not None:
        kin = kin * (1 + kin / gap)
    jac = 2 * length * np.sin(angle) * np.cos(angle)
    return np.sum(weights * np.sqrt(M * kin / HB2) * jac) * np.pi / 4


for V in (2.5, 3.5, 4.4):
    assert abs(phase_integral(V) / zeta(V) - 1) < 1e-6


def sized_shift(**change):
    root = brentq(lambda v: phase_integral(v, **change) - wkb_phase[1], 2.2, 4.9)
    return root - wkb_v[1]


image_shift = sized_shift(image=True)
gap_shift = sized_shift(gap=GAP)
thickness_shift = sized_shift(thickness=D + 0.3)

MFP, BREAKDOWN, STATIC_K, POLARIZATION = 1.0, 5.0, 20.0, 20.0
path = D * (peaks - PHI) / peaks
damping = np.exp(-path / MFP)
density = (2 * c.m_e * FAST[1] * c.e)**1.5 / (3 * np.pi**2 * c.hbar**3)
dos = 1.5 * density / (FAST[1] * c.e)
screening = np.sqrt(c.epsilon_0 / (c.e**2 * dos))
dielectric_drop = 2 * STATIC_K * (peaks[1] / D) * screening * 1e9
polar_drop = 2 * screening * POLARIZATION * 1e-2 / c.epsilon_0

print(f"Film: thickness {D:.1f} nm, barrier {PHI:.1f} eV, mass {M:.1f} m0")
print(f"Cathode and fast anode: mass {FAST[0]:.1f} m0, depth {FAST[1]:.1f} eV")
print(f"Slow anode: mass {SLOW[0]:.1f} m0, depth {SLOW[1]:.1f} eV")
print(f"Largest relative error, Airy vs direct: {worst_direct:.1e}")
print(f"Largest relative error, opaque formula: {worst_opaque:.1e}")
for i in range(3):
    print(f"Fast peak {i+1}: exact {peaks[i]:.4f} V, Airy zero {airy_v[i]:.4f} V")
    print(f"  WKB {wkb_v[i]:.4f} V, integer-pi rule {naive_v[i]:.4f} V")
    print(f"  exact-WKB {1000*(peaks[i]-wkb_v[i]):.2f} mV, "
          f"leading WKB estimate {1000*wkb_error[i]:.2f} mV")
    print(f"  q-variation shift {1000*shift[i]:.3f} mV, field {10*peaks[i]/D:.2f} MV/cm")
    print(f"  s {s_peak[i]:.4f}, q^2 {q_peak[i]**2:.3f}, "
          f"speed ratio {speed_ratio[i]:.3f}, R {heights[i]:.3f}")
    print(f"  transmission {transmission(peaks[i]):.3e}")
print(f"Slow velocity-match: peak {slow_peaks[0]:.4f} V, formula {match_v:.4f} V")
for i in range(2):
    print(f"Slow antinode j={i+2}: exact {slow_peaks[i+1]:.4f} V, WKB {anti_v[i]:.4f} V, "
          f"speed ratio {slow_speed[i+1]:.3f}")
print(f"Raw T maxima from 2.05 to 4.5 V: {raw_maxima}")
print(f"Smallest d ln(T)/dV: {np.min(raw_slope):.3f} per V")
print(f"R max/min between peaks 2 and 3: abrupt {abrupt_contrast:.3f}, "
      f"graded {graded_contrast:.3f} (logistic width 0.2 nm)")
for i in range(3):
    print(f"300 K current-ratio peak {i+1}: {current_peaks[i]:.3f} V, "
          f"height {current_ratio(current_peaks[i]):.3f}, mean E {mean_energy[i]:.3f} eV")
print(f"Image-force shift of WKB phase condition 2 (not of the actual peak): {image_shift:.3f} V (optical K {OPTICAL_K:.1f})")
print(f"Nonparabolic shift of WKB peak 2: {gap_shift:.3f} V (gap {GAP:.1f} eV)")
print(f"Shift of WKB peak 2 for +0.3 nm thickness: {thickness_shift:.3f} V")
print(f"Rough mean free path: {MFP:.1f} nm; rough breakdown: {BREAKDOWN:.1f} MV/cm")
for i in range(3):
    print(f"Peak {i+1}: path {path[i]:.2f} nm, round-trip amplitude factor {damping[i]:.3f}")
print(f"Thomas-Fermi length: {screening*1e9:.4f} nm")
print(f"Electrode drop at peak 2: {dielectric_drop:.2f} V (static K {STATIC_K:.0f})")
print(f"Extra drop for {POLARIZATION:.0f} uC/cm2 polarization: {polar_drop:.2f} V")
print("tests ok")
```

Output:

```
Film: thickness 6.0 nm, barrier 2.0 eV, mass 0.3 m0
Cathode and fast anode: mass 1.0 m0, depth 10.0 eV
Slow anode: mass 3.0 m0, depth 2.0 eV
Largest relative error, Airy vs direct: 1.6e-09
Largest relative error, opaque formula: 4.7e-07
Fast peak 1: exact 2.6876 V, Airy zero 2.6881 V
  WKB 2.6818 V, integer-pi rule 2.8627 V
  exact-WKB 5.82 mV, leading WKB estimate 6.85 mV
  q-variation shift -0.503 mV, field 4.48 MV/cm
  s 2.3367, q^2 12.935, speed ratio 2.353, R 2.328
  transmission 2.505e-10
Fast peak 2: exact 3.4089 V, Airy zero 3.4098 V
  WKB 3.4069 V, integer-pi rule 3.5935 V
  exact-WKB 2.02 mV, leading WKB estimate 2.97 mV
  q-variation shift -0.904 mV, field 5.68 MV/cm
  s 4.0861, q^2 11.666, speed ratio 1.690, R 1.686
  transmission 2.688e-08
Fast peak 3: exact 4.1796 V, Airy zero 4.1811 V
  WKB 4.1791 V, integer-pi rule 4.3841 V
  exact-WKB 0.50 mV, leading WKB estimate 2.07 mV
  q-variation shift -1.555 mV, field 6.97 MV/cm
  s 5.5180, q^2 10.770, speed ratio 1.397, R 1.395
  transmission 6.899e-07
Slow velocity-match: peak 2.4454 V, formula 2.4444 V
Slow antinode j=2: exact 3.0372 V, WKB 3.0425 V, speed ratio 0.697
Slow antinode j=3: exact 3.7808 V, WKB 3.7841 V, speed ratio 0.570
Raw T maxima from 2.05 to 4.5 V: 0
Smallest d ln(T)/dV: 0.538 per V
R max/min between peaks 2 and 3: abrupt 2.557, graded 1.044 (logistic width 0.2 nm)
300 K current-ratio peak 1: 2.756 V, height 1.584, mean E -0.068 eV
300 K current-ratio peak 2: 3.528 V, height 1.265, mean E -0.110 eV
300 K current-ratio peak 3: 4.352 V, height 1.134, mean E -0.148 eV
Image-force shift of WKB phase condition 2 (not of the actual peak): -0.203 V (optical K 4.0)
Nonparabolic shift of WKB peak 2: -0.081 V (gap 5.7 eV)
Shift of WKB peak 2 for +0.3 nm thickness: -0.061 V
Rough mean free path: 1.0 nm; rough breakdown: 5.0 MV/cm
Peak 1: path 1.54 nm, round-trip amplitude factor 0.215
Peak 2: path 2.48 nm, round-trip amplitude factor 0.084
Peak 3: path 3.13 nm, round-trip amplitude factor 0.044
Thomas-Fermi length: 0.0506 nm
Electrode drop at peak 2: 1.15 V (static K 20)
Extra drop for 20 uC/cm2 polarization: 2.29 V
tests ok
```
